# Matching a 2-ohm Capacitive Discharge to 50 Ohms at 13.56 MHz: a numerical check

```python
"""Result under test: a lossless L network with a capacitor C across a source of
resistance R0 and a series arm to a load of series resistance R is matched when
    C = sqrt(R0/R - 1) / (omega R0),   net series reactance X = sqrt(R (R0 - R)).
For R = 2 ohm, R0 = 50 ohm, f = 13.56 MHz this gives C of about 1.15 nF.
Convention exp(+j omega t); amplitudes are peak values; SI units inside.
The load is a symmetric capacitive argon discharge with uniform ion density:
s0 = amplitude of electron-edge motion, Xs = size of its capacitive reactance.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.linalg import expm
from scipy.optimize import fsolve

e, eps0, me, kB = const.e, const.epsilon_0, const.m_e, const.k
R0, R, freq = 50.0, 2.0, 13.56e6
omega = 2 * np.pi * freq

# Rough typical reactor values
power = 300.0
diameter = 0.300
area = np.pi * diameter**2 / 4
density = 1e16
Te_eV = 3.0
argon_mass = 39.95 * const.atomic_mass
pressure_mTorr, gas_T = 20.0, 300.0
bulk_width = 0.04
momentum_rate_coefficient = 1e-13      # m^3/s, rough, electrons in argon
coil_quality, stray = 200.0, 100e-12   # rough


def ideal_match(resistance):
    q = np.sqrt(R0 / resistance - 1)
    return q / (omega * R0), q * resistance


def reflected_fraction(cap, series_impedance):
    z_in = 1 / (1j * omega * cap + 1 / series_impedance)
    return abs((z_in - R0) / (z_in + R0))**2


def numerical_match(load, quality=np.inf):
    """Find shunt capacitance and coil reactance by root finding."""
    def series(xcoil):
        return load + xcoil * (1 / quality + 1j)

    def residual(p):
        mismatch = series(p[1]) * (1 / R0 - 1j * omega * p[0] * 1e-9) - 1
        return [mismatch.real, mismatch.imag]

    (cap_nF, xcoil), _, flag, _ = fsolve(
        residual, [1.0, 8.0 - load.imag], full_output=True, xtol=1e-12)
    assert flag == 1 and cap_nF > 0
    assert reflected_fraction(cap_nF * 1e-9, series(xcoil)) < 1e-12
    return cap_nF * 1e-9, xcoil


def sheath_pair(current, n):
    """Integrate charge to field to voltage for both sheaths over one cycle."""
    phase = 2 * np.pi * np.arange(256) / 256
    s0 = current / (e * n * omega * area)
    unit = np.linspace(0, 1, 101)

    def voltage(width):
        x = width[:, None] * unit
        field = cumulative_trapezoid(np.full_like(x, e * n / eps0), x,
                                     axis=1, initial=0)
        return trapezoid(field, x, axis=1)

    va = voltage(s0 * (1 + np.sin(phase)))
    vb = voltage(s0 * (1 - np.sin(phase)))
    single = np.fft.fft(va) * 2 / len(phase)
    pair = np.fft.fft(va - vb) * 2 / len(phase)
    ion_power = 2 * e * n * bohm_speed * area * va.mean()
    return dict(s0=s0, z=pair[1] / current, mean=va.mean(),
                h_single=abs(single[2] / single[1]),
                h_pair=abs(pair[2] / pair[1]),
                r_ion=2 * ion_power / current**2)


# Symbolic solution of the complex matching condition, no sign assumed
B, X = sp.symbols("B X", real=True)
condition = sp.expand((sp.Rational(1, 50) - sp.I * B) * (2 + sp.I * X) - 1)
roots = sp.solve([sp.re(condition), sp.im(condition)], [B, X], dict=True)
C, Xnet = ideal_match(R)
assert len(roots) == 2
positive = [r for r in roots if r[B] > 0]
negative = [r for r in roots if r[B] < 0]
assert len(positive) == 1 and len(negative) == 1
assert abs(float(positive[0][B]) / omega / C - 1) < 1e-12
assert abs(float(positive[0][X]) / Xnet - 1) < 1e-12
assert abs(C * 1e9 - 1.15) < 0.005
shunt_inductor = -1 / (omega * float(negative[0][B]))
z_alternative = 1 / (1 / (1j * omega * shunt_inductor) + 1 / (R - 1j * Xnet))
assert abs(z_alternative - R0) < 1e-9

# Root finding: other resistances, and independence of load reactance
for r_test in (0.5, 2.0, 10.0, 30.0):
    for x_test in (-100.0, -20.0, 15.0):
        c_num, x_num = numerical_match(r_test + 1j * x_test)
        c_for, x_for = ideal_match(r_test)
        assert abs(c_num / c_for - 1) < 1e-7
        assert abs(x_num + x_test - x_for) < 1e-6

# Discharge model
bohm_speed = np.sqrt(e * Te_eV / argon_mass)
I_load = np.sqrt(2 * power / R)
sheath = sheath_pair(I_load, density)
s0 = sheath["s0"]
Xs = 2 * s0 / (omega * eps0 * area)
mean_voltage = 3 * e * density * s0**2 / (4 * eps0)
R_ion = 3 * bohm_speed / (eps0 * omega**2 * area)
assert abs(sheath["z"] + 1j * Xs) < 1e-8 * Xs
assert abs(sheath["mean"] / mean_voltage - 1) < 1e-9
assert sheath["h_pair"] < 1e-9 and abs(sheath["h_single"] - 0.25) < 1e-9
for current, n in ((I_load, density), (0.5 * I_load, density), (I_load, 3e15)):
    assert abs(sheath_pair(current, n)["r_ion"] / R_ion - 1) < 1e-9
load = R - 1j * Xs
Xcoil = Xnet + Xs
L = Xcoil / omega
Xs_half = -sheath_pair(I_load / np.sqrt(2), density)["z"].imag
C_half, Xcoil_half = numerical_match(R - 1j * Xs_half)
assert abs(C_half / C - 1) < 1e-7

# A shunt capacitor across the load can only lower its series resistance
for z_load in (R + 0j, load):
    for cap in np.geomspace(1e-12, 1e-7, 200):
        assert (1 / (1 / z_load + 1j * omega * cap)).real < R

# Time-domain circuit: states are shunt voltage, coil current, sheath voltage,
# sine and cosine of the generator phase; time is measured in radians
V_gen = np.sqrt(8 * R0 * power)
A = np.array([
    [-1 / (R0 * omega * C), -1 / (omega * C), 0, V_gen / (R0 * omega * C), 0],
    [1 / Xcoil, -R / Xcoil, -1 / Xcoil, 0, 0],
    [0, Xs, 0, 0, 0],
    [0, 0, 0, 0, 1],
    [0, 0, 0, -1, 0]])
steps = 400
step = expm(A * 2 * np.pi / steps)
state = np.linalg.matrix_power(step, steps * 200) @ np.array([0, 0, 0, 0, 1.0])
history = []
for _ in range(steps):
    history.append(state)
    state = step @ state
history = np.array(history)
power_time = R * np.mean(history[:, 1]**2)
V_shunt = np.sqrt(2 * power * R0)
I_source = V_shunt / R0
I_shunt = V_shunt * omega * C
assert abs(power_time / power - 1) < 1e-6
assert np.max(abs(history[:, 0] - V_shunt * history[:, 3])) < 1e-4 * V_shunt
assert abs(np.sqrt(2 * np.mean(history[:, 1]**2)) / I_load - 1) < 1e-6
assert abs(np.hypot(I_source, I_shunt) / I_load - 1) < 1e-12

# Neglected effects, plasma state held fixed
C_loss, X_loss = numerical_match(load, coil_quality)
r_coil = X_loss / coil_quality
load_stray = 1 / (1 / load + 1j * omega * stray)
C_stray, X_stray = numerical_match(load_stray)
C_both, X_both = numerical_match(load_stray, coil_quality)
r_both = X_both / coil_quality
assert C_loss < C < C_stray and C_both < C_stray
gas_density = pressure_mTorr * 1e-3 * const.torr / (kB * gas_T)
collision_rate = gas_density * momentum_rate_coefficient
z_bulk = (collision_rate + 1j * omega) * me * bulk_width / (
    density * e**2 * area)
ion_ratio = np.sqrt(density * e**2 / (eps0 * argon_mass)) / omega
refl_C = reflected_fraction(1.1 * C, R + 1j * Xnet)
refl_X = reflected_fraction(C, R + 1j * (Xnet + 1))
refl_round = reflected_fraction(1.15e-9, R + 1j * Xnet)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Source resistance R0", R0, "ohm")
show("Load series resistance R", R, "ohm")
show("Frequency", freq / 1e6, "MHz")
show("Angular frequency", omega, "rad/s", 5)
show("Ratio q = X/R", Xnet / R)
show("Net series reactance X", Xnet, "ohm")
show("Shunt susceptance", omega * C * 1e3, "mS")
show("SHUNT CAPACITANCE C", C * 1e9, "nF", 5)
show("Other solution: shunt inductor", shunt_inductor * 1e9, "nH")
show("Absorbed power", power, "W")
show("Electrode diameter", diameter * 1e3, "mm")
show("Electrode area", area * 1e4, "cm2")
show("Plasma density", density * 1e-6, "cm^-3")
show("Electron temperature", Te_eV, "eV")
show("Pressure", pressure_mTorr, "mTorr")
show("Gas temperature", gas_T, "K")
show("Bulk width", bulk_width * 100, "cm")
show("Bohm speed", bohm_speed, "m/s")
show("Edge amplitude s0", s0 * 1e3, "mm")
show("Sheath-pair reactance size Xs", Xs, "ohm")
show("Mean voltage of one sheath", mean_voltage, "V")
show("Ion-power resistance estimate", R_ion, "ohm", 3)
show("Coil reactance", Xcoil, "ohm")
show("Coil inductance", L * 1e6, "uH")
show("Xs at half power (150 W)", Xs_half, "ohm")
show("Coil inductance at half power", Xcoil_half / omega * 1e6, "uH")
show("C at half power", C_half * 1e9, "nF", 5)
show("Load current, peak", I_load, "A")
show("Source current, peak", I_source, "A")
show("Shunt-capacitor current, peak", I_shunt, "A")
show("Shunt-capacitor voltage, peak", V_shunt, "V")
show("Coil voltage, peak", I_load * Xcoil, "V")
show("Generator open-circuit voltage, peak", V_gen, "V")
show("Time-domain power in load", power_time, "W", 6)
show("Reflected power, C 10% high", 100 * refl_C, "%", 3)
show("Reflected power, X 1 ohm high", 100 * refl_X, "%", 3)
show("Reflected power, C rounded to 1.15 nF", 100 * refl_round, "%", 2)
show("Assumed coil quality factor", coil_quality)
show("Coil loss resistance", r_coil, "ohm", 3)
show("C with coil loss", C_loss * 1e9, "nF")
show("Power efficiency with coil loss", 100 * R / (R + r_coil), "%", 3)
show("Assumed stray capacitance", stray * 1e12, "pF")
show("Terminal resistance with stray", load_stray.real, "ohm", 3)
show("C with stray, no coil loss", C_stray * 1e9, "nF")
show("C with stray and coil loss", C_both * 1e9, "nF")
show("Efficiency with stray and coil loss",
     100 * load_stray.real / (load_stray.real + r_both), "%", 3)
show("Assumed electron collision coefficient",
     momentum_rate_coefficient * 1e6, "cm3/s")
show("Electron collision rate", collision_rate, "1/s", 3)
show("Bulk resistance", z_bulk.real, "ohm", 2)
show("Bulk inductive reactance", z_bulk.imag, "ohm", 2)
show("Second/first voltage harmonic, one sheath", sheath["h_single"])
show("Ion plasma frequency / drive frequency", ion_ratio, "", 3)
print("every check passed")
```

Output:

```
Source resistance R0: 50 ohm
Load series resistance R: 2 ohm
Frequency: 13.56 MHz
Angular frequency: 8.52e+07 rad/s
Ratio q = X/R: 4.899
Net series reactance X: 9.798 ohm
Shunt susceptance: 97.98 mS
SHUNT CAPACITANCE C: 1.15 nF
Other solution: shunt inductor: 119.8 nH
Absorbed power: 300 W
Electrode diameter: 300 mm
Electrode area: 706.9 cm2
Plasma density: 1e+10 cm^-3
Electron temperature: 3 eV
Pressure: 20 mTorr
Gas temperature: 300 K
Bulk width: 4 cm
Bohm speed: 2692 m/s
Edge amplitude s0: 1.795 mm
Sheath-pair reactance size Xs: 67.33 ohm
Mean voltage of one sheath: 437.3 V
Ion-power resistance estimate: 1.78 ohm
Coil reactance: 77.12 ohm
Coil inductance: 0.9052 uH
Xs at half power (150 W): 47.61 ohm
Coil inductance at half power: 0.6738 uH
C at half power: 1.15 nF
Load current, peak: 17.32 A
Source current, peak: 3.464 A
Shunt-capacitor current, peak: 16.97 A
Shunt-capacitor voltage, peak: 173.2 V
Coil voltage, peak: 1336 V
Generator open-circuit voltage, peak: 346.4 V
Time-domain power in load: 300 W
Reflected power, C 10% high: 5.66 %
Reflected power, X 1 ohm high: 5.88 %
Reflected power, C rounded to 1.15 nF: 1e-08 %
Assumed coil quality factor: 200
Coil loss resistance: 0.39 ohm
C with coil loss: 1.048 nF
Power efficiency with coil loss: 83.7 %
Assumed stray capacitance: 100 pF
Terminal resistance with stray: 0.808 ohm
C with stray, no coil loss: 1.832 nF
C with stray and coil loss: 1.597 nF
Efficiency with stray and coil loss: 76.4 %
Assumed electron collision coefficient: 1e-07 cm3/s
Electron collision rate: 6.44e+07 1/s
Bulk resistance: 0.13 ohm
Bulk inductive reactance: 0.17 ohm
Second/first voltage harmonic, one sheath: 0.25
Ion plasma frequency / drive frequency: 0.245
every check passed
```
